# Light-hole and heavy-hole levels under (001) biaxial strain with split-off coupling: verification in Python

```python
"""Valence levels at k = 0 under (001) biaxial strain, split-off band included.

Result under test (electron energies from the unstrained valence top):
    E_HH = a*T + s
    E_LH = a*T - (s + D)/2 + sqrt(D^2 - 2*D*s + 9*s^2)/2
    E_SO = a*T - (s + D)/2 - sqrt(D^2 - 2*D*s + 9*s^2)/2
T = trace of the strain, s = b*(e_par - e_zz), D = spin-orbit splitting,
a, b, d = hydrostatic, tetragonal and shear deformation potentials.
HH, LH, SO = heavy-hole, light-hole and split-off level.
The reference side is a 6x6 matrix built from angular momentum operators.
Energies are in eV and lengths in nm unless a printed label says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros

# Rough typical silicon values
C11, C12 = 166.0, 64.0            # GPa
B_POT, D_POT = -2.1, -4.9         # eV
DELTA = 0.044                     # eV
G1, G2, G3 = 4.3, 0.34, 1.4       # Luttinger parameters
# Conditions of the example
E_FILM = 0.008
THICKNESS = 10.0                  # nm
TEMPERATURE = 300.0               # K
GATE_FIELD = 0.5                  # MV/cm
IMBALANCE = 0.10                  # e_xx, e_yy = e_par*(1 +/- IMBALANCE)
SECOND_ORDER = 10.0               # eV, assumed order of magnitude

# Orbital operators in the basis X, Y, Z, and spin matrices
L = np.zeros((3, 3, 3), complex)
for i, j, k in itertools.permutations(range(3)):
    L[k, i, j] = -1j * np.linalg.det(np.eye(3)[[k, i, j]])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
L_DOT_SIGMA = sum(np.kron(L[k], PAULI[k]) for k in range(3))
J = [np.kron(L[k], I2) + np.kron(I3, PAULI[k]) / 2 for k in range(3)]
JZ_VECTORS = np.linalg.eigh(J[2])[1]
HEAVY = JZ_VECTORS[:, 5]          # m = +3/2
HALF = JZ_VECTORS[:, 3:5]         # the two states with m = +1/2
J_SQUARED = sum(op @ op for op in J)
QUARTET = np.linalg.eigh(J_SQUARED)[1][:, 2:]   # J = 3/2
Z_WEIGHT = np.kron(np.diag([0.0, 0.0, 1.0]), I2)


def orbital_term(tensor, a, b, d):
    """Linear coupling of a symmetric tensor to the p-like orbitals."""
    h = a * np.trace(tensor) * I3.astype(complex)
    for i in range(3):
        h = h - 3 * b * tensor[i, i] * (L[i] @ L[i] - 2 * I3 / 3)
    for i, j in ((0, 1), (1, 2), (0, 2)):
        h = h - np.sqrt(3) * d * tensor[i, j] * (L[i] @ L[j] + L[j] @ L[i])
    return h


def valence_matrix(strain, a=0.0, b=B_POT, delta=DELTA):
    return (np.kron(orbital_term(strain, a, b, D_POT), I2)
            + delta / 3 * (L_DOT_SIGMA - I6))


def levels(h):
    """HH, LH, SO energies and the LH vector, for h that commutes with Jz."""
    hh = (HEAVY.conj() @ h @ HEAVY).real
    energy, vectors = np.linalg.eigh(HALF.conj().T @ h @ HALF)
    return hh, energy[1], energy[0], HALF @ vectors[:, 1]


def film_strain(e_par):
    return np.diag([e_par, e_par, -2 * C12 / C11 * e_par])


def matrix_at(s):
    """Matrix for a given s with the hydrostatic shift left out."""
    return valence_matrix(np.diag([0, 0, -s / B_POT]))


def root(s):
    return np.sqrt(DELTA**2 - 2 * DELTA * s + 9 * s**2)


def light_formula(s):
    return -(s + DELTA) / 2 + root(s) / 2


def expectation(vector, operator):
    return (vector.conj() @ operator @ vector).real


# Cubic symmetry: number of linear constants, and invariance of the term used
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        g = np.diag(signs) @ np.eye(3)[list(perm)]
        if np.linalg.det(g) > 0:
            rotations.append(g)
assert len(rotations) == 24
characters = [(np.trace(g)**2 + np.trace(g @ g)) / 2 for g in rotations]
constants_allowed = np.mean(np.square(characters))
assert abs(constants_allowed - 3) < 1e-12
rng = np.random.default_rng(4)
sample = rng.normal(size=(3, 3))
sample = sample + sample.T
for g in rotations:
    left = orbital_term(g @ sample @ g.T, 2.0, B_POT, D_POT)
    right = g @ orbital_term(sample, 2.0, B_POT, D_POT) @ g.T
    assert np.allclose(left, right, atol=1e-11)

# Free surface: solve the stress equations and compare with the film formulas
stiffness = np.full((3, 3), C12) + (C11 - C12) * I3
stress = (C11 + C12 - 2 * C12**2 / C11) * E_FILM
solved = np.linalg.solve(stiffness, [stress, stress, 0.0])
assert np.allclose(solved, np.diag(film_strain(E_FILM)), atol=1e-14)

# Closed formulas against the full spectrum, including a hydrostatic shift
A_TEST = 2.0
for e_par in np.linspace(-0.03, 0.03, 25):
    strain = film_strain(e_par)
    h = valence_matrix(strain, a=A_TEST)
    assert np.allclose(h @ J[2], J[2] @ h, atol=1e-14)
    s = B_POT * (strain[0, 0] - strain[2, 2])
    shift = A_TEST * np.trace(strain)
    formula = [s, light_formula(s), -(s + DELTA) / 2 - root(s) / 2]
    expected = np.sort(np.repeat(formula, 2)) + shift
    assert np.allclose(np.linalg.eigvalsh(h), expected, atol=1e-13)
    assert np.allclose(levels(h)[:3], np.array(formula) + shift, atol=1e-13)
    # Without the split-off states both remaining levels are linear
    reduced = QUARTET.conj().T @ matrix_at(s) @ QUARTET
    assert np.allclose(np.linalg.eigvalsh(reduced),
                       np.sort([s, s, -s, -s]), atol=1e-13)
    # Diagonal entries and coupling inside the m = 1/2 block
    basis = levels(matrix_at(0.0))[3]
    moved = matrix_at(s) @ basis
    coupling = np.linalg.norm(moved - basis * (basis.conj() @ moved))
    assert abs(expectation(basis, matrix_at(s)) + s) < 1e-13
    assert abs(coupling - np.sqrt(2) * abs(s)) < 1e-13

# Curvature in strain: zero for HH, finite for LH
ratio = 1 + 2 * C12 / C11
step = 1e-5
triple = np.array([levels(valence_matrix(film_strain(x), a=A_TEST))[:2]
                   for x in (-step, 0.0, step)])
curvature = (triple[0] - 2 * triple[1] + triple[2]) / step**2
lh_curvature = 4 * B_POT**2 * ratio**2 / DELTA
assert abs(curvature[0]) < 1e-5 * lh_curvature
assert abs(curvature[1] / lh_curvature - 1) < 1e-5

# Small-strain expansion, its remainder being of fourth order
for s in (-0.01 * DELTA, 0.01 * DELTA):
    short = -s + 2 * s**2 / DELTA + 2 * s**3 / DELTA**2
    assert abs(levels(matrix_at(s))[1] - short) < 3 * s**4 / DELTA**3

# Range of the series: level crossing at complex s, then partial sums
s_branch = DELTA * (1 + 1j * np.sqrt(8)) / 9
assert abs(abs(s_branch) - DELTA / 3) < 1e-14
complex_levels = np.linalg.eigvals(matrix_at(s_branch))
gaps = np.sort(abs(complex_levels + (s_branch + DELTA) / 2))
assert gaps[3] < 1e-6 and gaps[4] > 1e-3
ORDER = 60
poly = np.zeros(ORDER + 1)
poly[:3] = [1, -2, 9]
coef = np.zeros(ORDER + 1)
coef[0] = 1
for n in range(1, ORDER + 1):
    coef[n] = (poly[n] - sum(coef[k] * coef[n - k] for k in range(1, n))) / 2


def series_error(s):
    total = np.sum(coef * (s / DELTA)**np.arange(ORDER + 1))
    series = -(s + DELTA) / 2 + DELTA * total / 2
    return abs(series - levels(matrix_at(s))[1])


s_film = B_POT * ratio * E_FILM
for s in (-0.25 * DELTA, 0.25 * DELTA):
    assert series_error(s) < 1e-6 * DELTA
assert series_error(s_film) > 1e3 * DELTA

# Slope of the LH level and its orbital content
for s in np.linspace(-2, 2, 9) * DELTA:
    ds = 1e-4 * DELTA
    slope = (levels(matrix_at(s + ds))[1]
             - levels(matrix_at(s - ds))[1]) / (2 * ds)
    weight = expectation(levels(matrix_at(s))[3], Z_WEIGHT)
    assert abs(slope - (1 - 3 * weight)) < 1e-6
    assert abs(weight - 0.5 - (DELTA - 9 * s) / (6 * root(s))) < 1e-12

# Minimum of the LH level and the limits of strong strain
found = minimize_scalar(lambda s: levels(matrix_at(s))[1],
                        bounds=(0, DELTA), method="bounded",
                        options={"xatol": 1e-10})
assert abs(found.x - 2 * DELTA / 9) < 1e-5 * DELTA
assert abs(found.fun + DELTA / 9) < 1e-9
weight_min = expectation(levels(matrix_at(found.x))[3], Z_WEIGHT)
assert abs(weight_min - 1 / 3) < 1e-5
strong = 1000 * DELTA
hh, lh = levels(matrix_at(strong))[:2]
assert abs(hh - lh - 2 * DELTA / 3) < 1e-3 * DELTA
lh = levels(matrix_at(-strong))[1]
assert abs(lh - 2 * strong + DELTA / 3) < 1e-3 * DELTA


# Without shear, unequal in-plane strains bend the HH level, equal ones do not
def unequal(e_par, part):
    return film_strain(e_par) + np.diag([part, -part, 0]) * e_par


def top(e_par, part):
    return np.linalg.eigvalsh(valence_matrix(unequal(e_par, part)))[-1]


def bend(part):
    return top(-E_FILM, part) - 2 * top(-E_FILM / 2, part)


assert abs(bend(0.0)) < 1e-14
assert abs(bend(IMBALANCE)) > 1e-5

# Kinetic term: the same tensor form with k_i*k_j in place of the strain
KAPPA = const.hbar**2 / (2 * const.m_e * const.e) * 1e18     # eV nm^2


def kinetic(k):
    return np.kron(orbital_term(np.outer(k, k), -G1 * KAPPA,
                                -2 * G2 * KAPPA,
                                -2 * np.sqrt(3) * G3 * KAPPA), I2)


for direction, gamma in (([0, 0, 1], G2), (np.ones(3) / np.sqrt(3), G3)):
    part = QUARTET.conj().T @ kinetic(np.array(direction)) @ QUARTET
    inverse_mass = np.linalg.eigvalsh(-part / KAPPA)
    wanted = [G1 - 2 * gamma] * 2 + [G1 + 2 * gamma] * 2
    assert np.allclose(inverse_mass, wanted, atol=1e-12)

# Worked example and the size of neglected effects
tension = levels(valence_matrix(film_strain(E_FILM)))
compression = levels(valence_matrix(film_strain(-E_FILM)))
split_t = tension[1] - tension[0]
split_c = compression[0] - compression[1]
thermal = const.k * TEMPERATURE / const.e
k_thermal = np.sqrt(thermal / (G1 * KAPPA))
moved = kinetic(k_thermal * np.array([1, 1, 0]) / np.sqrt(2)) @ HEAVY
mixing = np.linalg.norm(moved - HEAVY * (HEAVY.conj() @ moved))
k_z = kinetic(np.array([0, 0, 1]))
inverse_hh = -expectation(HEAVY, k_z)             # hbar^2/(2 m), eV nm^2
inverse_lh = -expectation(tension[3], k_z)
box_hh, box_lh = [x * (np.pi / THICKNESS)**2 for x in (inverse_hh, inverse_lh)]
slope_field = GATE_FIELD * 0.1                    # MV/cm to eV/nm
airy = -ai_zeros(1)[0][0]
gate_hh, gate_lh = [airy * (x * slope_field**2)**(1 / 3)
                    for x in (inverse_hh, inverse_lh)]
strain_difference = ratio * E_FILM
uneven = np.linalg.eigvalsh(valence_matrix(unequal(E_FILM, IMBALANCE)))
uneven_shift = uneven[2] - tension[0]
b_shift = levels(valence_matrix(film_strain(E_FILM), b=1.1 * B_POT))[1]
b_shift -= tension[1]


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (material values rough, silicon)")
print(f"C11, C12: {C11:.0f}, {C12:.0f} GPa")
show("b", B_POT, "eV", 1)
show("spin-orbit splitting D", 1e3 * DELTA, "meV", 1)
print(f"Luttinger parameters 1,2,3: {G1}, {G2}, {G3}")
show("film strain e_par", 100 * E_FILM, "%", 2)
show("film thickness", THICKNESS, "nm", 0)
show("temperature", TEMPERATURE, "K", 0)
print("FILM IN TENSION")
show("constants allowed by cubic symmetry", constants_allowed, "", 0)
show("e_zz", 100 * film_strain(E_FILM)[2, 2], "%", 3)
show("in-plane stress", stress, "GPa", 3)
show("ratio 1+2*C12/C11", ratio, "", 4)
show("s", 1e3 * s_film, "meV")
show("square root term", 1e3 * root(s_film), "meV")
print("LEVELS from hydrostatic centre, meV")
print("e_par %      HH      LH  LH lin      SO")
for e_par in (-0.008, -0.004, -0.002, 0.002, 0.004, 0.008):
    hh, lh, so, _ = levels(valence_matrix(film_strain(e_par)))
    print(f"{100 * e_par:7.2f} {1e3 * hh:7.2f} {1e3 * lh:7.2f} "
          f"{-1e3 * hh:7.2f} {1e3 * so:7.2f}")
show("LH-HH, tension", 1e3 * split_t, "meV")
show("HH-LH, compression", 1e3 * split_c, "meV")
show("both without split-off band", 2e3 * abs(s_film), "meV")
show("limit of HH-LH in compression", 2e3 * DELTA / 3, "meV")
show("LH Z weight, tension", expectation(tension[3], Z_WEIGHT), "", 3)
show("LH Z weight, compression", expectation(compression[3], Z_WEIGHT), "", 3)
show("LH minimum, energy", 1e3 * found.fun, "meV")
show("LH minimum, s", 1e3 * found.x, "meV")
show("LH minimum, e_par", 100 * found.x / (B_POT * ratio), "%", 3)
show("series limit |s|", 1e3 * abs(s_branch), "meV")
show("series limit |e_par|", 100 * abs(s_branch / (B_POT * ratio)), "%", 3)
show("LH second derivative in e_par", lh_curvature, "eV", 0)
print("NEGLECTED EFFECTS (film in tension unless said)")
show("thermal energy kT", 1e3 * thermal, "meV")
show("Boltzmann factor, tension", np.exp(-split_t / thermal), "", 3)
show("Boltzmann factor, compression", np.exp(-split_c / thermal), "", 3)
show("thermal k along [110]", k_thermal, "1/nm", 3)
show("HH coupling to LH and SO there", 1e3 * mixing, "meV")
print(f"masses along z, HH and LH: {KAPPA / inverse_hh:.3f}, "
      f"{KAPPA / inverse_lh:.3f} m0")
print(f"confinement, HH and LH: {1e3 * box_hh:.1f}, {1e3 * box_lh:.1f} meV")
show("gate field", GATE_FIELD, "MV/cm", 1)
print(f"gate-field shift, HH and LH: {1e3 * gate_hh:.0f}, "
      f"{1e3 * gate_lh:.0f} meV")
show("assumed second-order coefficient", SECOND_ORDER, "eV", 0)
show("second-order strain", 1e3 * SECOND_ORDER * strain_difference**2, "meV")
show("D change if relative change = e_par-e_zz",
     1e3 * DELTA * strain_difference, "meV")
show("in-plane strain imbalance +/-", 100 * IMBALANCE, "%", 0)
show("HH shift from imbalance", 1e3 * uneven_shift, "meV")
show("HH bend, compression, imbalance", 1e3 * bend(IMBALANCE), "meV", 3)
show("LH shift if |b| is 10% larger", 1e3 * b_shift, "meV")
print("no test failed")
```

Printed output:

```
INPUTS (material values rough, silicon)
C11, C12: 166, 64 GPa
b: -2.1 eV
spin-orbit splitting D: 44.0 meV
Luttinger parameters 1,2,3: 4.3, 0.34, 1.4
film strain e_par: 0.80 %
film thickness: 10 nm
temperature: 300 K
FILM IN TENSION
constants allowed by cubic symmetry: 3
e_zz: -0.617 %
in-plane stress: 1.445 GPa
ratio 1+2*C12/C11: 1.7711
s: -29.75 meV
square root term: 111.90 meV
LEVELS from hydrostatic centre, meV
e_par %      HH      LH  LH lin      SO
  -0.80   29.75    5.80  -29.75  -79.55
  -0.40   14.88   -3.85  -14.88  -55.03
  -0.20    7.44   -4.63   -7.44  -46.81
   0.20   -7.44    9.51    7.44  -46.07
   0.40  -14.88   21.62   14.88  -50.75
   0.80  -29.75   48.83   29.75  -63.07
LH-HH, tension: 78.58 meV
HH-LH, compression: 23.95 meV
both without split-off band: 59.51 meV
limit of HH-LH in compression: 29.33 meV
LH Z weight, tension: 0.964
LH Z weight, compression: 0.063
LH minimum, energy: -4.89 meV
LH minimum, s: 9.78 meV
LH minimum, e_par: -0.263 %
series limit |s|: 14.67 meV
series limit |e_par|: 0.394 %
LH second derivative in e_par: 1258 eV
NEGLECTED EFFECTS (film in tension unless said)
thermal energy kT: 25.85 meV
Boltzmann factor, tension: 0.048
Boltzmann factor, compression: 0.396
thermal k along [110]: 0.397 1/nm
HH coupling to LH and SO there: 25.25 meV
masses along z, HH and LH: 0.276, 0.179 m0
confinement, HH and LH: 13.6, 21.0 meV
gate field: 0.5 MV/cm
gate-field shift, HH and LH: 164, 189 meV
assumed second-order coefficient: 10 eV
second-order strain: 2.01 meV
D change if relative change = e_par-e_zz: 0.62 meV
in-plane strain imbalance +/-: 10 %
HH shift from imbalance: 0.71 meV
HH bend, compression, imbalance: 0.402 meV
LH shift if |b| is 10% larger: 5.66 meV
no test failed
```
